# Disorder and the quantum capacitance minimum of graphene: a program that tests the result

```python
"""
Result under test: zero-temperature quantum capacitance of graphene averaged
over a Gaussian distribution of the Dirac-point energy U (mean 0, std sigma):
  <Cq>(mu) = A [ sigma sqrt(2/pi) exp(-mu^2/(2 sigma^2)) + mu erf(mu/(sqrt2 sigma)) ]
  minimum at mu = 0:  Cmin = A sqrt(2/pi) sigma,   A = 2 e^2/(pi (hbar v)^2)
Symbols: mu Fermi energy from the mean Dirac point (eV), v band velocity,
hv = hbar*v (eV nm), xi correlation length of U (nm), kT thermal energy (eV).
Capacitances per area are in uF/cm^2, sheet densities in 1/nm^2 unless printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

# ---------- inputs: rough typical values for graphene on SiO2, thin top gate
velocity = 1.0e6            # m/s
sigma = 0.050               # eV
xi_puddle = 20.0            # nm
t_ins, eps_ins = 10.0, 8.0  # nm, relative permittivity
bond = 0.142                # nm, carbon-carbon distance
T_use = 300.0               # K

hv = const.hbar * velocity / const.e * 1e9
to_uF = const.e * 1e20      # 1/(eV nm^2) -> uF/cm^2
A = 2 / (np.pi * hv**2) * to_uF
kB = const.k / const.e


def closed_form(mu, s):
    return A * (s * np.sqrt(2 / np.pi) * np.exp(-mu**2 / (2 * s**2))
                + mu * erf(mu / (np.sqrt(2) * s)))


def gauss_average(local, mu, s):
    """Average of local(mu - U) over Gaussian U, by quadrature."""
    def integrand(u):
        return local(mu - u) * np.exp(-u**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
    cut = min(max(mu, -9.9 * s), 9.9 * s)
    left = quad(integrand, -10 * s, cut, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    right = quad(integrand, cut, 10 * s, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return left + right


def local_density(e):
    return e * abs(e) / (np.pi * hv**2)


def local_cq(e):
    return A * abs(e)


# ---------- density of states from an explicit count of k-points in a box
box = 20000.0
dk_box = 2 * np.pi / box
m = np.arange(-300, 301)
k_len = dk_box * np.hypot(m[:, None], m[None, :])


def counted_density(e):
    return 4 * np.count_nonzero(hv * k_len < e) / box**2


cq_counted = (counted_density(1.1 * sigma) - counted_density(0.9 * sigma)) \
    / (0.2 * sigma) * to_uF
assert abs(counted_density(sigma) / local_density(sigma) - 1) < 5e-3
assert abs(cq_counted / local_cq(sigma) - 1) < 5e-3   # lattice-count noise

# ---------- Gaussian average against the closed form, and slope of mean charge
for s in (0.02, 0.05, 0.1):
    for mu in (-0.13, -0.03, 0.0, 0.01, 0.05, 0.17):
        direct = gauss_average(local_cq, mu, s)
        assert abs(direct / closed_form(mu, s) - 1) < 1e-7
        h = 1e-3 * s
        slope = (gauss_average(local_density, mu + h, s)
                 - gauss_average(local_density, mu - h, s)) / (2 * h) * to_uF
        assert abs(slope / direct - 1) < 1e-5

# ---------- minimum found numerically from the quadrature, several sigma
min_over_sigma = []
for s in (0.01, 0.03, 0.05, 0.1):
    found = minimize_scalar(lambda mu: gauss_average(local_cq, mu, s),
                            bounds=(-1.3 * s, 0.9 * s), method="bounded",
                            options={"xatol": 1e-6 * s})
    assert abs(found.x) < 2e-3 * s
    min_over_sigma.append(found.fun / s)
min_over_sigma = np.array(min_over_sigma)
assert np.ptp(min_over_sigma) / min_over_sigma.mean() < 1e-5
assert abs(min_over_sigma.mean() / (A * np.sqrt(2 / np.pi)) - 1) < 1e-5

# slope and curvature of the averaged capacitance, finite differences
for mu in (-0.06, 0.0, 0.04):
    h = 0.01 * sigma
    cm, c0, cp = (gauss_average(local_cq, mu + d, sigma) for d in (-h, 0, h))
    assert abs((cp - cm) / (2 * h) - A * erf(mu / (np.sqrt(2) * sigma))) < 1e-3 * A
    curvature = A * np.sqrt(2 / np.pi) / sigma * np.exp(-mu**2 / (2 * sigma**2))
    assert abs((cp - 2 * c0 + cm) / h**2 / curvature - 1) < 1e-3

c_min = gauss_average(local_cq, 0.0, sigma)


# an even dependence of sigma on mu leaves the neutrality slope unchanged as long
# as U stays a centred Gaussian; real screening also skews the distribution of U at
# first order in mu, which lowers the neutral capacitance and is not modelled here
def sigma_screened(mu):
    return sigma * (1 - 0.3 * (mu / sigma)**2)


def screened_slope(mu):
    h = 1e-3 * sigma
    return (gauss_average(local_density, mu + h, sigma_screened(mu + h))
            - gauss_average(local_density, mu - h, sigma_screened(mu - h))) \
        / (2 * h) * to_uF


assert abs(screened_slope(0.0) / c_min - 1) < 1e-4
shift_away = screened_slope(0.5 * sigma) \
    / closed_form(0.5 * sigma, sigma_screened(0.5 * sigma)) - 1
assert abs(shift_away) > 0.01

# ---------- puddle density
rms_density = np.sqrt(gauss_average(lambda e: local_density(e)**2, 0.0, sigma))
assert abs(rms_density / (np.sqrt(3) * sigma**2 / (np.pi * hv**2)) - 1) < 1e-7


# ---------- temperature
def thermal_cq(e, kT):
    return A * kT * 2 * np.logaddexp(e / (2 * kT), -e / (2 * kT))


def thermal_by_definition(e, kT):
    def f(x):
        return local_cq(e + kT * x) / (4 * np.cosh(x / 2)**2)
    kink = -e / kT
    return quad(f, -45, kink, limit=200)[0] + quad(f, kink, 45, limit=200)[0]


for e in (0.0, 0.02, 0.1):
    assert abs(thermal_by_definition(e, kB * 300) / thermal_cq(e, kB * 300) - 1) < 1e-6


def warm_minimum(T):
    return gauss_average(lambda e: thermal_cq(e, kB * T), 0.0, sigma)


def low_T_factor(T):
    return 1 + np.pi**2 / 6 * (kB * T / sigma)**2


# the next term of the expansion is of order 1e-4 at 50 K
assert abs(warm_minimum(50.0) / c_min - low_T_factor(50.0)) < 3e-4
c_warm = warm_minimum(T_use)
c_clean_warm = thermal_cq(0.0, kB * T_use)
sigma_apparent = c_warm / (A * np.sqrt(2 / np.pi))

# ---------- gate insulator: one series pair, or independent patches
c_ins = const.epsilon_0 * eps_ins / (t_ins * 1e-9) * 100
series_of_average = c_ins * c_min / (c_ins + c_min)
average_of_series = gauss_average(
    lambda e: c_ins * local_cq(e) / (c_ins + local_cq(e)), 0.0, sigma)
assert average_of_series < series_of_average

# ---------- band curvature and warping: area inside a tight-binding contour
hop = 2 * hv / (3 * bond)
k_corner = np.array([2 * np.pi / (3 * bond), 2 * np.pi / (3 * np.sqrt(3) * bond)])


def band(kx, ky):
    p1 = bond * (1.5 * kx + np.sqrt(3) / 2 * ky)
    p2 = bond * (1.5 * kx - np.sqrt(3) / 2 * ky)
    return hop * abs(1 + np.exp(1j * p1) + np.exp(1j * p2))


def contour_area_ratio(e):
    r0 = e / hv
    radii = [brentq(lambda r: band(k_corner[0] + r * np.cos(a),
                                   k_corner[1] + r * np.sin(a)) - e,
                    0.5 * r0, 1.5 * r0)
             for a in np.linspace(0, 2 * np.pi, 120, endpoint=False)]
    return np.mean(np.square(radii)) / r0**2


band_ratio = contour_area_ratio(3 * sigma)
assert abs(contour_area_ratio(0.2 * sigma) - 1) < 1e-4

# ---------- local approximation against diagonalized Dirac Hamiltonians
rng = np.random.default_rng(7)
grid = 48
ints = np.arange(-9, 10)
mx, my = [q.ravel() for q in np.meshgrid(ints, ints, indexing="ij")]
inside = mx**2 + my**2 <= 81
mx, my = mx[inside], my[inside]
dx_idx = (mx[:, None] - mx[None, :]) % grid
dy_idx = (my[:, None] - my[None, :]) % grid
half_window = 0.5 * sigma


def level_count_ratio(xi, length, samples=16):
    """Levels with |E| < half_window, divided by the local count, same U."""
    dk = 2 * np.pi / length
    q = np.fft.fftfreq(grid, 1 / grid) * dk
    filt = np.exp(-(q[:, None]**2 + q[None, :]**2) * xi**2 / 4)
    filt *= sigma / np.sqrt(np.mean(filt**2))
    exact, local = [], []
    for _ in range(samples):
        noise = rng.standard_normal((grid, grid))
        U = np.fft.ifft2(np.fft.fft2(noise) * filt).real
        U_q = np.fft.fft2(U) / grid**2
        V = U_q[dx_idx, dy_idx]
        twist = rng.random(2) - 0.5
        kin = np.diag(hv * dk * ((mx + twist[0]) - 1j * (my + twist[1])))
        H = np.block([[V, kin], [kin.conj().T, V]])
        levels = np.linalg.eigvalsh(H)
        exact.append(np.count_nonzero(abs(levels) < half_window))
        per_flavour = (local_density(half_window - U)
                       - local_density(-half_window - U)) / 4
        local.append(length**2 * per_flavour.mean())
    exact, local = np.array(exact), np.array(local)
    ratio = exact.sum() / local.sum()
    error = np.std(exact - ratio * local, ddof=1) * np.sqrt(samples) / local.sum()
    return ratio, error


ratio_long, err_long = level_count_ratio(2 * xi_puddle, 160.0)
ratio_real, err_real = level_count_ratio(xi_puddle, 160.0)
ratio_short, err_short = level_count_ratio(xi_puddle / 5, 60.0)
assert abs(ratio_long - 1) < 0.10      # finite number of counted levels
assert ratio_short < 0.8               # rough potential: local picture fails

# ---------- output
print(f"band velocity v = {velocity:.2e} m/s")
print(f"hbar v = {hv:.4f} eV nm")
print(f"disorder energy sigma = {sigma*1e3:.1f} meV")
print(f"A (clean slope of Cq) = {A:.3f} uF/cm2 per eV")
print(f"slope Cmin/sigma, closed form = {A*np.sqrt(2/np.pi)*1e-3:.5f} uF/cm2 per meV")
print(f"slope Cmin/sigma, numerical minima = {min_over_sigma.mean()*1e-3:.5f} uF/cm2 per meV")
print(f"Cq at sigma from counted k-states = {cq_counted:.4f} uF/cm2")
print(f"Cq at sigma from formula = {local_cq(sigma):.4f} uF/cm2")
print(f"mean |U| = {np.sqrt(2/np.pi)*sigma*1e3:.2f} meV")
print(f"Cmin at T=0 = {c_min:.4f} uF/cm2 = {c_min*0.01:.6f} F/m2")
for s in (0.025, 0.1):
    print(f"Cmin for sigma {s*1e3:.0f} meV = {gauss_average(local_cq, 0, s):.4f} uF/cm2")
for mu in (0.025, 0.05, 0.1, 0.15):
    print(f"mu {mu*1e3:.0f} meV: averaged Cq = {gauss_average(local_cq, mu, sigma):.4f}, "
          f"clean Cq = {local_cq(mu):.4f} uF/cm2")
print(f"rms puddle density = {rms_density*1e14:.3e} 1/cm2")
print(f"sigma falling with |mu|: C at mu=sigma/2 relative to closed form with the reduced sigma = {shift_away*100:.1f} %")
print(f"kT at {T_use:.0f} K = {kB*T_use*1e3:.2f} meV")
print(f"clean neutrality Cq at {T_use:.0f} K = {c_clean_warm:.4f} uF/cm2")
print(f"disordered neutrality Cq at {T_use:.0f} K = {c_warm:.4f} uF/cm2")
print(f"ratio to T=0 at {T_use:.0f} K: full = {c_warm/c_min:.4f}, "
      f"low-T formula = {low_T_factor(T_use):.4f}")
print(f"ratio to T=0 at 50 K: full = {warm_minimum(50.)/c_min:.5f}, "
      f"low-T formula = {low_T_factor(50.):.5f}")
print(f"apparent sigma if T=0 law is used at {T_use:.0f} K = {sigma_apparent*1e3:.1f} meV")
print(f"insulator: {t_ins:.0f} nm, relative permittivity {eps_ins:.0f}, C = {c_ins:.4f} uF/cm2")
print(f"gate C at neutrality, series with mean Cq = {series_of_average:.4f} uF/cm2")
print(f"gate C at neutrality, independent patches = {average_of_series:.4f} uF/cm2")
print(f"patch effect = {(average_of_series/series_of_average-1)*100:.1f} %")
print(f"tight-binding hopping = {hop:.3f} eV (bond {bond:.3f} nm)")
print(f"band-shape change of state count at 3 sigma, nearest-neighbour hopping only = {(band_ratio-1)*100:.3f} %")
print(f"effect of 10 % larger velocity on Cmin = {(1/1.1**2-1)*100:.1f} %")
print(f"level-count window = +-{half_window*1e3:.0f} meV, 16 samples each")
for xi, r, er in ((2*xi_puddle, ratio_long, err_long), (xi_puddle, ratio_real, err_real),
                  (xi_puddle/5, ratio_short, err_short)):
    print(f"xi {xi:.0f} nm: sigma xi/(hbar v) = {sigma*xi/hv:.2f}, "
          f"levels/local count = {r:.3f} +- {er:.3f}")
print("all good")
```

Output:

```
band velocity v = 1.00e+06 m/s
hbar v = 0.6582 eV nm
disorder energy sigma = 50.0 meV
A (clean slope of Cq) = 23.543 uF/cm2 per eV
slope Cmin/sigma, closed form = 0.01878 uF/cm2 per meV
slope Cmin/sigma, numerical minima = 0.01878 uF/cm2 per meV
Cq at sigma from counted k-states = 1.1763 uF/cm2
Cq at sigma from formula = 1.1771 uF/cm2
mean |U| = 39.89 meV
Cmin at T=0 = 0.9392 uF/cm2 = 0.009392 F/m2
Cmin for sigma 25 meV = 0.4696 uF/cm2
Cmin for sigma 100 meV = 1.8784 uF/cm2
mu 25 meV: averaged Cq = 1.0542, clean Cq = 0.5886 uF/cm2
mu 50 meV: averaged Cq = 1.3733, clean Cq = 1.1771 uF/cm2
mu 100 meV: averaged Cq = 2.3743, clean Cq = 2.3543 uF/cm2
mu 150 meV: averaged Cq = 3.5323, clean Cq = 3.5314 uF/cm2
rms puddle density = 3.181e+11 1/cm2
sigma falling with |mu|: C at mu=sigma/2 relative to closed form with the reduced sigma = -13.5 %
kT at 300 K = 25.85 meV
clean neutrality Cq at 300 K = 0.8437 uF/cm2
disordered neutrality Cq at 300 K = 1.2755 uF/cm2
ratio to T=0 at 300 K: full = 1.3581, low-T formula = 1.4397
ratio to T=0 at 50 K: full = 1.01211, low-T formula = 1.01222
apparent sigma if T=0 law is used at 300 K = 67.9 meV
insulator: 10 nm, relative permittivity 8, C = 0.7083 uF/cm2
gate C at neutrality, series with mean Cq = 0.4038 uF/cm2
gate C at neutrality, independent patches = 0.3470 uF/cm2
patch effect = -14.1 %
tight-binding hopping = 3.090 eV (bond 0.142 nm)
band-shape change of state count at 3 sigma, nearest-neighbour hopping only = 0.039 %
effect of 10 % larger velocity on Cmin = -17.4 %
level-count window = +-25 meV, 16 samples each
xi 40 nm: sigma xi/(hbar v) = 3.04, levels/local count = 1.004 +- 0.010
xi 20 nm: sigma xi/(hbar v) = 1.52, levels/local count = 0.961 +- 0.012
xi 4 nm: sigma xi/(hbar v) = 0.30, levels/local count = 0.594 +- 0.056
all good
```
